# No single relativistic contraction: three sizes of Au, Pb and Rn: verification in Python

```python
"""
Result under test: relativity changes different measures of atomic size by
different amounts. The measures are r_max (principal maximum of P^2+Q^2 of
the outermost orbital), <r> (mean radius of that orbital), and R (radius at
which the total electron density n falls to 0.001 electrons/bohr^3).

Symbols, in Hartree atomic units: Z nuclear charge, c speed of light,
P and Q large and small radial components, kappa Dirac angular number,
l orbital angular number, k = -d ln(n)/dr, gamma = sqrt(1-(Z/c)^2).
Atoms are spherical and spin-unpolarized, in the local density approximation.
Screening is stored as r*(Hartree potential + exchange-correlation potential).
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma as gamma_function
from pyscf import gto, dft

C = 1.0 / constants.fine_structure
BOHR = constants.physical_constants["Bohr radius"][0]
ANGSTROM = BOHR * 1e10
THRESHOLD = 0.001
DEGREE = 7


class RadialGrid:
    """B-spline basis and Gauss quadrature around a uniform-sphere nucleus.

    Mesh intervals grow in proportion to r well inside tail_scale and
    approach a constant length well outside it, to resolve exponential tails.
    """

    def __init__(self, charge, nuclear_radius, box, intervals,
                 tail_scale=8.0):
        self.charge, self.box = charge, box
        trial = np.geomspace(nuclear_radius, box, 20001)
        stretched = np.log(trial / nuclear_radius) + trial / tail_scale
        mesh = np.interp(
            np.linspace(stretched[0], stretched[-1], intervals + 1),
            stretched, trial)
        mesh[0], mesh[-1] = nuclear_radius, box
        breaks = np.concatenate(([0.0], mesh))
        knots = np.concatenate(
            (np.zeros(DEGREE), breaks, np.full(DEGREE, box)))
        self.size = len(knots) - DEGREE - 1
        self.spline = BSpline(knots, np.eye(self.size), DEGREE)
        x, weight = np.polynomial.legendre.leggauss(10)
        half = np.diff(breaks) / 2
        middle = (breaks[1:] + breaks[:-1]) / 2
        self.r = (middle[:, None] + half[:, None] * x).ravel()
        self.w = (half[:, None] * weight).ravel()
        self.B = self.spline(self.r)
        self.dB = self.spline(self.r, nu=1)
        self.v_nucleus = np.where(
            self.r > nuclear_radius, -charge / self.r,
            -charge * (3 - (self.r / nuclear_radius)**2)
            / (2 * nuclear_radius))
        self.stiffness = self.dB.T @ (self.w[:, None] * self.dB)
        self.poisson = cho_factor(self.stiffness[1:-1, 1:-1])
        self.dirac_basis = {}

    def hartree_times_r(self, radial_density):
        electrons = self.w @ radial_density
        source = self.B[:, 1:-1].T @ (self.w * radial_density / self.r)
        source -= electrons * self.stiffness[1:-1, -1]
        inner = cho_solve(self.poisson, source)
        return self.B[:, 1:-1] @ inner + electrons * self.B[:, -1]

    def schrodinger(self, l, potential, count):
        keep = slice(l + 1, -1)
        B, dB, w = self.B[:, keep], self.dB[:, keep], self.w[:, None]
        overlap = B.T @ (w * B)
        centrifugal = l * (l + 1) / self.r[:, None]**2
        hamiltonian = 0.5 * dB.T @ (w * dB) + B.T @ (
            w * (potential[:, None] + 0.5 * centrifugal) * B)
        # The inverse spectrum avoids rounding from huge kinetic energies.
        shift = -0.6 * self.charge**2 - 1
        inverse, vectors = eigh(overlap, hamiltonian - shift * overlap)
        inverse = inverse[::-1][:count]
        large = np.zeros((self.size, count))
        large[keep] = vectors[:, ::-1][:, :count] / np.sqrt(inverse)
        return shift + 1 / inverse, large, np.zeros_like(large)

    def dirac(self, kappa, potential, count, light_speed):
        l = kappa if kappa > 0 else -kappa - 1
        keep = slice(l + 1, -1)
        w = self.w[:, None]
        if kappa not in self.dirac_basis:
            B = self.B[:, keep]
            D = self.dB[:, keep] + kappa * B / self.r[:, None]
            to_large = np.linalg.inv(np.linalg.cholesky(B.T @ (w * B))).T
            to_small = np.linalg.inv(np.linalg.cholesky(D.T @ (w * D))).T
            p_basis, q_basis = B @ to_large, D @ to_small
            coupling = (D @ to_large).T @ (w * q_basis)
            self.dirac_basis[kappa] = (
                to_large, to_small, p_basis, q_basis, coupling)
        to_large, to_small, p_basis, q_basis, coupling = \
            self.dirac_basis[kappa]
        wv = w * potential[:, None]
        m = p_basis.shape[1]
        hamiltonian = np.empty((2 * m, 2 * m))
        hamiltonian[:m, :m] = p_basis.T @ (wv * p_basis)
        hamiltonian[:m, m:] = light_speed * coupling
        hamiltonian[m:, :m] = light_speed * coupling.T
        hamiltonian[m:, m:] = (q_basis.T @ (wv * q_basis)
                               - 2 * light_speed**2 * np.eye(m))
        energy, vectors = np.linalg.eigh(hamiltonian)
        chosen = slice(m, m + count)
        large = np.zeros((self.size, count))
        small = np.zeros((self.size, count))
        large[keep] = to_large @ vectors[:m, chosen]
        small[keep] = to_small @ vectors[m:, chosen]
        return energy[chosen], large, small


def solve_orbitals(grid, potential, configuration, light_speed=None):
    """Orbital name -> (energy, occupation, kappa, large, small)."""
    orbitals = {}
    for channel, occupations in configuration.items():
        count = len(occupations)
        if light_speed is None:
            l, kappa, suffix = channel, 0, ""
            result = grid.schrodinger(l, potential, count)
        else:
            kappa = channel
            l = kappa if kappa > 0 else -kappa - 1
            suffix = f"{2 * abs(kappa) - 1}/2"
            result = grid.dirac(kappa, potential, count, light_speed)
        energy, large, small = result
        for i, occupation in enumerate(occupations):
            name = f"{l + 1 + i}{'spdf'[l]}{suffix}"
            orbitals[name] = (energy[i], occupation, kappa,
                              large[:, i], small[:, i])
    return orbitals


def orbital_densities(grid, orbitals, r=None):
    """P^2+Q^2 for every orbital, one column per orbital."""
    if r is None:
        r, B, dB = grid.r, grid.B, grid.dB
    else:
        r = np.atleast_1d(r)
        B, dB = grid.spline(r), grid.spline(r, nu=1)
    entries = list(orbitals.values())
    large = np.array([entry[3] for entry in entries]).T
    small = np.array([entry[4] for entry in entries]).T
    kappa = np.array([entry[2] for entry in entries])
    P = B @ large
    Q = dB @ small + (B @ small) * kappa / r[:, None]
    return P**2 + Q**2


def density(grid, orbitals, r=None):
    points = grid.r if r is None else np.atleast_1d(r)
    occupation = np.array([entry[1] for entry in orbitals.values()])
    radial = orbital_densities(grid, orbitals, r) @ occupation
    return radial / (4 * np.pi * points**2)


def self_consistent(grid, configuration, light_speed=None, start=None,
                    latter=False):
    r, Z = grid.r, grid.charge
    if start is None:
        x = r * Z**(1 / 3) / 0.8853
        start = (Z - 1) * (1 - 1 / (1 + 0.53625 * x)**2)
    screening = start.copy()
    inputs, residuals = [], []
    for iteration in range(100):
        potential = grid.v_nucleus + screening / r
        orbitals = solve_orbitals(grid, potential, configuration, light_speed)
        n = density(grid, orbitals)
        vxc = dft.libxc.eval_xc("lda,vwn", n, spin=0, deriv=1)[1][0]
        output = grid.hartree_times_r(4 * np.pi * r**2 * n)
        output = output + r * np.asarray(vxc).reshape(-1)
        if latter:
            output = np.minimum(output, Z - 1)
        residual = output - screening
        if np.max(np.abs(residual)) < 3e-6:
            return orbitals, screening, potential
        inputs = (inputs + [screening])[-7:]
        residuals = (residuals + [residual])[-7:]
        mixing = 0.3
        update = screening + mixing * residual
        if iteration >= 3:
            d_input = np.diff(np.array(inputs), axis=0).T
            d_residual = np.diff(np.array(residuals), axis=0).T
            factors = np.linalg.lstsq(d_residual, residual, rcond=1e-10)[0]
            update = update - (d_input + mixing * d_residual) @ factors
        screening = update
    raise AssertionError("self-consistency was not reached")


def orbital_size(grid, orbitals, name):
    single = {name: orbitals[name]}
    mean = grid.w @ (grid.r * orbital_densities(grid, single)[:, 0])
    points = np.geomspace(1e-3, 0.8 * grid.box, 1500)
    peak = int(np.argmax(orbital_densities(grid, single, points)[:, 0]))
    best = minimize_scalar(
        lambda r: -orbital_densities(grid, single, r)[0, 0],
        bounds=(points[peak - 1], points[peak + 1]), method="bounded",
        options={"xatol": 1e-10})
    return np.array([best.x, mean])


def contour(grid, orbitals, threshold=THRESHOLD):
    return brentq(lambda r: np.log(
        (density(grid, orbitals, r)[0] + 1e-200) / threshold),
        0.02, 0.8 * grid.box, xtol=1e-11)


def decay_rate(grid, orbitals, r):
    pair = density(grid, orbitals, np.array([r - 1e-4, r + 1e-4]))
    return -np.log(pair[1] / pair[0]) / 2e-4


def percent(new, old):
    return 100 * (np.asarray(new) / np.asarray(old) - 1)


def split_shells(configuration):
    result = {}
    for l, occupations in configuration.items():
        result[-l - 1] = [q * (l + 1) / (2 * l + 1) for q in occupations]
        if l:
            result[l] = [q * l / (2 * l + 1) for q in occupations]
    return result


def nuclear_radius(mass_number):
    return 1.2e-15 * mass_number**(1 / 3) / BOHR


# One-electron ion: numerical Dirac states against exact results.
Z = 80
ion_grid = RadialGrid(Z, 1e-7, 1.5, 200, tail_scale=0.05)
for kappa in (-1, 1, -2, 2):
    l = kappa if kappa > 0 else -kappa - 1
    energies = ion_grid.dirac(kappa, ion_grid.v_nucleus, 2, C)[0]
    for i, energy in enumerate(energies):
        n_effective = l + 1 + i - abs(kappa) + np.sqrt(kappa**2 - (Z / C)**2)
        exact = C**2 * (1 / np.sqrt(1 + (Z / C / n_effective)**2) - 1)
        assert abs(energy / exact - 1) < 2e-6
ion = solve_orbitals(ion_grid, ion_grid.v_nucleus, {-1: [1]}, C)
ion_nr = solve_orbitals(ion_grid, ion_grid.v_nucleus, {0: [1]})
g = np.sqrt(1 - (Z / C)**2)


def exact_log_density(r, power):
    return ((2 * power + 1) * np.log(2 * Z) + (2 * power - 2) * np.log(r)
            - 2 * Z * r - np.log(4 * np.pi * gamma_function(2 * power + 1)))


def exact_sizes(power):
    edge = brentq(lambda r: exact_log_density(r, power)
                  - np.log(THRESHOLD), 0.02, 1.0, xtol=1e-14)
    return np.array([power / Z, (2 * power + 1) / (2 * Z), edge])


ion_exact, ion_exact_nr = exact_sizes(g), exact_sizes(1.0)
ion_errors = []
for states, name, exact in ((ion, "1s1/2", ion_exact),
                            (ion_nr, "1s", ion_exact_nr)):
    numerical = np.append(orbital_size(ion_grid, states, name),
                          contour(ion_grid, states))
    assert np.allclose(numerical, exact, rtol=2e-5, atol=0), \
        (name, numerical / exact - 1)
    ion_errors.extend(np.abs(numerical / exact - 1))
print(f"speed of light: {C:.6f} a.u.")
print(f"one-electron ion Z={Z}: gamma = {g:.5f}")
for label, old, new in zip(("r_max", "<r>", "R(0.001)"),
                           ion_exact_nr, ion_exact):
    print(f"ion {label}: nonrel {old:.6f}, rel {new:.6f} bohr, "
          f"change {percent(new, old):.2f} %")
print(f"ion largest relative error of solved sizes: {max(ion_errors):.1e}")

# Neon: radial self-consistency against a Gaussian-basis calculation.
neon_grid = RadialGrid(10, nuclear_radius(20), 25.0, 56)
neon = self_consistent(neon_grid, {0: [2, 2], 1: [6]})[0]
basis = gto.expand_etbs([(0, 20, 0.05, 2.3), (1, 14, 0.04, 2.3)])
molecule = gto.M(atom="Ne 0 0 0", basis={"Ne": basis}, verbose=0)
reference = dft.RKS(molecule)
reference.xc = "lda,vwn"
reference.kernel()
assert reference.converged
density_matrix = reference.make_rdm1()


def gaussian_density(r):
    values = molecule.eval_gto("GTOval_sph", np.array([[0.0, 0.0, r]]))[0]
    return values @ density_matrix @ values


neon_edge = contour(neon_grid, neon)
gaussian_edge = brentq(lambda r: gaussian_density(r) - THRESHOLD, 1, 6)
assert abs(neon["2p"][0] - reference.mo_energy[4]) < 5e-4
assert abs(neon_edge - gaussian_edge) < 3e-3
print(f"Ne R(0.001): spline {neon_edge:.4f}, "
      f"Gaussian {gaussian_edge:.4f} bohr")

# The three heavy atoms, with and without relativity.
core = {0: [2] * 6, 1: [6] * 4, 2: [10] * 3, 3: [14]}
gold = {**core, 0: [2] * 5 + [1]}
lead = {**core, 1: [6] * 4 + [2]}
radon = {**core, 1: [6] * 5}
lead_rel = split_shells(lead)
lead_rel[1] = [2] * 5
lead_rel[-2] = [4] * 4
atoms = {
    "Au": (79, 197, gold, split_shells(gold), "6s", "6s1/2",
           ("6s1/2", "5d3/2", "5d5/2")),
    "Pb": (82, 208, lead, lead_rel, "6p", "6p1/2", ("6s1/2", "6p1/2")),
    "Rn": (86, 222, radon, split_shells(radon), "6p", "6p3/2",
           ("6s1/2", "6p1/2", "6p3/2")),
}
saved, main_changes = {}, {}
for symbol, (Z, mass, config, config_rel, outer, outer_rel,
             shown) in atoms.items():
    grid = RadialGrid(Z, nuclear_radius(mass), 35.0, 56)
    nr, screening_nr, potential_nr = self_consistent(grid, config)
    rel, screening_rel, potential_rel = self_consistent(
        grid, config_rel, C, screening_nr)
    saved[symbol] = (grid, nr, rel, screening_nr, screening_rel,
                     potential_nr, potential_rel)
    print(f"{symbol}: Z={Z}, A={mass}, nuclear radius "
          f"{nuclear_radius(mass):.3e} bohr")
    for name in shown:
        old = orbital_size(grid, nr, name[:2])
        new = orbital_size(grid, rel, name)
        change = percent(new, old)
        print(f"{symbol} {name} r_max {old[0]:.4f}->{new[0]:.4f} bohr "
              f"({change[0]:+.2f} %), <r> {old[1]:.4f}->{new[1]:.4f} bohr "
              f"({change[1]:+.2f} %)")
        if name == outer_rel:
            orbital_change = change
    for threshold in (0.01, THRESHOLD, 0.0001):
        old = contour(grid, nr, threshold)
        new = contour(grid, rel, threshold)
        print(f"{symbol} R({threshold:g}): {old:.4f}->{new:.4f} bohr "
              f"({percent(new, old):+.2f} %)")
    edge_nr, edge_rel = contour(grid, nr), contour(grid, rel)
    main_changes[symbol] = np.append(orbital_change,
                                     percent(edge_rel, edge_nr))
    print(f"{symbol} R(0.001): {edge_nr * ANGSTROM:.3f}->"
          f"{edge_rel * ANGSTROM:.3f} angstrom")

    # Uniform scaling: solved contours against the logarithmic derivative.
    scale = 1.005
    moved = [brentq(lambda r: density(grid, nr, r / s)[0] / s**3
                    - THRESHOLD, 1, 15, xtol=1e-12)
             for s in (1 / scale, scale)]
    measured = np.log(moved[1] / moved[0]) / (2 * np.log(scale))
    k_nr = decay_rate(grid, nr, edge_nr)
    response = 1 - 3 / (k_nr * edge_nr)
    assert abs(measured - response) < 1e-3
    print(f"{symbol} nonrel k = {k_nr:.4f} /bohr, "
          f"scaling response dlnR/dln(lambda) = {response:.4f}")

    # Local density change: estimated against directly solved displacement.
    n_old_edge = density(grid, rel, edge_nr)[0]
    k_rel = decay_rate(grid, rel, edge_nr)
    estimate = np.log(n_old_edge / THRESHOLD) / k_rel
    displacement = edge_rel - edge_nr
    # Curvature of ln(n) over the displacement limits the local estimate.
    assert abs(estimate - displacement) < 0.15 * abs(displacement) + 0.002
    print(f"{symbol} n_rel(R_nr) = {n_old_edge:.6f} /bohr^3, "
          f"k_rel = {k_rel:.4f} /bohr; shift est. {estimate:+.4f}, "
          f"solved {displacement:+.4f} bohr")
    parts = orbital_densities(grid, rel, edge_rel)[0]
    parts = parts * np.array([entry[1] for entry in rel.values()])
    shares = dict(zip(rel, 100 * parts / parts.sum()))
    print(f"{symbol} shares at R_rel: " + ", ".join(
        f"{name} {shares[name]:.1f} %" for name in shown))

# Gold: large-c limit, direct and indirect effects, and 5d contribution.
grid, nr, rel, screen_nr, screen_rel, v_nr, v_rel = saved["Au"]
limit_energy = grid.dirac(-1, v_nr, 6, 50 * C)[0][5]
assert abs(limit_energy - nr["6s"][0]) < 1e-4
direct = solve_orbitals(grid, v_nr, atoms["Au"][3], C)
indirect = solve_orbitals(grid, v_rel, gold)
effects = {}
for name in ("6s1/2", "5d5/2"):
    old = orbital_size(grid, nr, name[:2])[1]
    effects[name] = (percent(orbital_size(grid, direct, name)[1], old),
                     percent(orbital_size(grid, indirect, name[:2])[1], old))
    print(f"Au {name} <r>: direct {effects[name][0]:+.2f} %, "
          f"indirect {effects[name][1]:+.2f} %")
assert effects["6s1/2"][0] < 0 and effects["5d5/2"][1] > 0
mixed = {name: entry for name, entry in rel.items()
         if name not in ("5d3/2", "5d5/2")}
mixed["5d"] = nr["5d"]
mixed_edge = contour(grid, mixed)
assert mixed_edge < contour(grid, rel)
print(f"Au R(0.001) with nonrel 5d density: {mixed_edge:.4f} bohr "
      f"({percent(mixed_edge, contour(grid, nr)):+.2f} %)")

# Lead: statistical occupation of the two 6p levels.
grid, nr, rel, screen_nr, screen_rel = saved["Pb"][:5]
average = self_consistent(grid, split_shells(lead), C, screen_rel)[0]
old = orbital_size(grid, nr, "6p")
for name in ("6p1/2", "6p3/2"):
    change = percent(orbital_size(grid, average, name), old)
    print(f"Pb statistical {name}: r_max {change[0]:+.2f} %, "
          f"<r> {change[1]:+.2f} %")
print(f"Pb statistical R(0.001): "
      f"{percent(contour(grid, average), contour(grid, nr)):+.2f} %")

# Gold in a larger box and basis measures the numerical error.
fine = RadialGrid(79, nuclear_radius(197), 42.0, 72)
fine_nr, fine_screen, _ = self_consistent(fine, gold)
fine_rel = self_consistent(fine, atoms["Au"][3], C, fine_screen)[0]
fine_changes = np.append(
    percent(orbital_size(fine, fine_rel, "6s1/2"),
            orbital_size(fine, fine_nr, "6s")),
    percent(contour(fine, fine_rel), contour(fine, fine_nr)))
numerical_error = np.max(np.abs(fine_changes - main_changes["Au"]))
assert numerical_error < 0.02
print(f"Au largest basis/box effect on a change: "
      f"{numerical_error:.5f} percentage points")

# The conclusion must survive a potential with the correct -1/r tail.
for symbol, (Z, mass, config, config_rel, outer, outer_rel,
             shown) in atoms.items():
    grid, nr, rel, screen_nr, screen_rel = saved[symbol][:5]
    tail_nr = self_consistent(
        grid, config, None, np.minimum(screen_nr, Z - 1), True)[0]
    tail_rel = self_consistent(
        grid, config_rel, C, np.minimum(screen_rel, Z - 1), True)[0]
    tail_changes = np.append(
        percent(orbital_size(grid, tail_rel, outer_rel),
                orbital_size(grid, tail_nr, outer)),
        percent(contour(grid, tail_rel), contour(grid, tail_nr)))
    resolution = 20 * max(numerical_error, 0.002)
    assert np.ptp(main_changes[symbol]) > resolution
    assert np.ptp(tail_changes) > resolution
    print(f"{symbol} Latter tail: r_max {tail_changes[0]:+.2f} %, "
          f"<r> {tail_changes[1]:+.2f} %, R {tail_changes[2]:+.2f} %")

print("every check passed")
```

Output:

```
speed of light: 137.035999 a.u.
one-electron ion Z=80: gamma = 0.81191
ion r_max: nonrel 0.012500, rel 0.010149 bohr, change -18.81 %
ion <r>: nonrel 0.018750, rel 0.016399 bohr, change -12.54 %
ion R(0.001): nonrel 0.118182, rel 0.113354 bohr, change -4.09 %
ion largest relative error of solved sizes: 5.2e-08
Ne R(0.001): spline 2.9775, Gaussian 2.9770 bohr
Au: Z=79, A=197, nuclear radius 1.319e-04 bohr
Au 6s1/2 r_max 2.6727->2.3141 bohr (-13.42 %), <r> 3.3127->2.8381 bohr (-14.33 %)
Au 5d3/2 r_max 1.2027->1.1934 bohr (-0.78 %), <r> 1.5803->1.5719 bohr (-0.53 %)
Au 5d5/2 r_max 1.2027->1.2357 bohr (+2.74 %), <r> 1.5803->1.6588 bohr (+4.97 %)
Au R(0.01): 2.9792->3.0152 bohr (+1.21 %)
Au R(0.001): 4.3735->4.2765 bohr (-2.22 %)
Au R(0.0001): 5.9857->5.6286 bohr (-5.97 %)
Au R(0.001): 2.314->2.263 angstrom
Au nonrel k = 1.5003 /bohr, scaling response dlnR/dln(lambda) = 0.5428
Au n_rel(R_nr) = 0.000844 /bohr^3, k_rel = 1.7398 /bohr; shift est. -0.0973, solved -0.0971 bohr
Au shares at R_rel: 6s1/2 49.2 %, 5d3/2 15.6 %, 5d5/2 35.1 %
Pb: Z=82, A=208, nuclear radius 1.344e-04 bohr
Pb 6s1/2 r_max 2.2155->1.9718 bohr (-11.00 %), <r> 2.6107->2.3300 bohr (-10.75 %)
Pb 6p1/2 r_max 2.7207->2.4158 bohr (-11.21 %), <r> 3.3908->3.0624 bohr (-9.68 %)
Pb R(0.01): 3.2173->3.1382 bohr (-2.46 %)
Pb R(0.001): 4.8806->4.6118 bohr (-5.51 %)
Pb R(0.0001): 6.6071->6.2224 bohr (-5.82 %)
Pb R(0.001): 2.583->2.440 angstrom
Pb nonrel k = 1.3581 /bohr, scaling response dlnR/dln(lambda) = 0.5474
Pb n_rel(R_nr) = 0.000674 /bohr^3, k_rel = 1.4599 /bohr; shift est. -0.2706, solved -0.2688 bohr
Pb shares at R_rel: 6s1/2 19.4 %, 6p1/2 78.9 %
Rn: Z=86, A=222, nuclear radius 1.373e-04 bohr
Rn 6s1/2 r_max 1.8491->1.6458 bohr (-10.99 %), <r> 2.1005->1.8639 bohr (-11.26 %)
Rn 6p1/2 r_max 2.1211->1.8756 bohr (-11.57 %), <r> 2.5279->2.2280 bohr (-11.86 %)
Rn 6p3/2 r_max 2.1211->2.1412 bohr (+0.95 %), <r> 2.5279->2.5939 bohr (+2.61 %)
Rn R(0.01): 3.3864->3.3066 bohr (-2.36 %)
Rn R(0.001): 4.6367->4.5862 bohr (-1.09 %)
Rn R(0.0001): 5.8887->5.8905 bohr (+0.03 %)
Rn R(0.001): 2.454->2.427 angstrom
Rn nonrel k = 1.8477 /bohr, scaling response dlnR/dln(lambda) = 0.6498
Rn n_rel(R_nr) = 0.000914 /bohr^3, k_rel = 1.7820 /bohr; shift est. -0.0505, solved -0.0505 bohr
Rn shares at R_rel: 6s1/2 2.5 %, 6p1/2 16.2 %, 6p3/2 81.3 %
Au 6s1/2 <r>: direct -17.61 %, indirect +3.72 %
Au 5d5/2 <r>: direct -3.70 %, indirect +9.52 %
Au R(0.001) with nonrel 5d density: 4.2111 bohr (-3.71 %)
Pb statistical 6p1/2: r_max -12.31 %, <r> -11.60 %
Pb statistical 6p3/2: r_max +1.21 %, <r> +3.18 %
Pb statistical R(0.001): -2.86 %
Au largest basis/box effect on a change: 0.00216 percentage points
Au Latter tail: r_max -16.08 %, <r> -16.31 %, R -1.86 %
Pb Latter tail: r_max -11.30 %, <r> -9.66 %, R -5.04 %
Rn Latter tail: r_max +1.05 %, <r> +3.72 %, R -0.84 %
every check passed
```
